# Classical and modified Gram-Schmidt on the Lauchli matrix: verification in Python

```python
# Result under test: for the Lauchli columns a1=(1,d,0,0), a2=(1,0,d,0),
# a3=(1,0,0,d) with d >= 1e-150 and d^2 < eps
# (double precision, eps = 2^-52),
#   classical Gram-Schmidt (CGS) gives q2.q3 = 1/2,
#   modified Gram-Schmidt (MGS) gives q1.q2 = -d/sqrt(2),
#   q1.q3 = -d/sqrt(6), and q2.q3 = 0 to rounding.
# CGS2 is CGS with two projection sweeps before each normalization.
# gamma = (computed first component of the unnormalized q2) / d^2.
# All quantities are dimensionless.
import math
import sys
import numpy as np
from mpmath import mp, mpf

mp.dps = 60
eps = sys.float_info.epsilon


def dot(x, y):
    total = x[0] * y[0]
    for xi, yi in zip(x[1:], y[1:]):
        total = total + xi * yi
    return total


def lauchli(d, number=float):
    return [[number(1)] + [number(d) if i == k else number(0)
                           for i in range(3)] for k in range(3)]


def gram_schmidt(columns, method, sqrt=math.sqrt, first_norm=None):
    """Return orthonormalized vectors Q, coefficients R, unnormalized V."""
    Q, V = [], []
    R = [[columns[0][0] * 0 for _ in range(3)] for _ in range(3)]
    for k, column in enumerate(columns):
        v = list(column)
        for _ in range(2 if method == "CGS2" else 1):
            if method == "MGS":
                for j, q in enumerate(Q):
                    r = dot(q, v)
                    v = [vi - r * qi for vi, qi in zip(v, q)]
                    R[j][k] += r
            else:
                coefficients = [dot(q, v) for q in Q]
                for j, q in enumerate(Q):
                    r = coefficients[j]
                    v = [vi - r * qi for vi, qi in zip(v, q)]
                    R[j][k] += r
        norm = sqrt(dot(v, v))
        if k == 0 and first_norm is not None:
            norm = first_norm
        R[k][k] = norm
        V.append(v)
        Q.append([vi / norm for vi in v])
    return Q, R, V


def overlaps(Q):
    return [dot(Q[0], Q[1]), dot(Q[0], Q[2]), dot(Q[1], Q[2])]


def worst(Q):
    return max(abs(s) for s in overlaps(Q))


def residual(columns, Q, R):
    A, Qm = np.array(columns).T, np.array(Q).T
    return float(np.max(np.abs(A - Qm @ np.array(R))))


def show(v):
    return "(" + ", ".join(f"{float(x):.6g}" for x in v) + ")"


# Main example
d = 1e-8
A = lauchli(d)
Qc, Rc, Vc = gram_schmidt(A, "CGS")
Qm, Rm, Vm = gram_schmidt(A, "MGS")
Q2, R2, V2 = gram_schmidt(A, "CGS2")
sc, sm, s2 = overlaps(Qc), overlaps(Qm), overlaps(Q2)
assert d * d < eps and Rc[0][0] == 1.0
assert abs(sc[2] - 0.5) < 4 * eps
assert abs(sm[0] + d / math.sqrt(2)) < 1e-12 * d
assert abs(sm[1] + d / math.sqrt(6)) < 1e-12 * d
assert abs(sm[2]) < 4 * eps
assert np.allclose(Qc[2], np.array([0, -1, 0, 1]) / math.sqrt(2),
                   rtol=0, atol=4 * eps)
assert np.allclose(Qm[2], np.array([0, -1, -1, 2]) / math.sqrt(6),
                   rtol=0, atol=4 * eps)
assert worst(Q2) < 4 * eps
for Q in (Qc, Qm, Q2):
    assert max(abs(dot(q, q) - 1) for q in Q) < 8 * eps
res_c, res_m = residual(A, Qc, Rc), residual(A, Qm, Rm)
assert max(res_c, res_m) < 4 * eps

# Condition number by singular values against the derived formula
sv = np.linalg.svd(np.array(A).T, compute_uv=False)
kappa = sv[0] / sv[-1]
assert abs(kappa * d / math.sqrt(3 + d * d) - 1) < 1e-6

# 60-digit reference: without rounding both methods are orthogonal and agree
Ah = lauchli(d, mpf)
Qe, Re, Ve = gram_schmidt(Ah, "CGS", mp.sqrt)
Qf, Rf, Vf = gram_schmidt(Ah, "MGS", mp.sqrt)
assert worst(Qe) < mpf(10) ** -35 and worst(Qf) < mpf(10) ** -35
assert max(abs(x - y) for q, p in zip(Qe, Qf)
           for x, y in zip(q, p)) < mpf(10) ** -35
assert abs(Ve[1][0] / (mpf(d)**2 / (1 + mpf(d)**2)) - 1) < mpf(10) ** -30
assert abs(float(Re[1][2]) / (d / math.sqrt(2)) - 1) < 1e-12
cos_c = float(dot([mpf(x) for x in Qc[2]], Qe[2]))
assert abs(cos_c - math.sqrt(3) / 2) < 1e-12
angle = math.degrees(math.acos(cos_c))

# A sufficient cause: in 60 digits, replace only the norm of a1 by 1
Qk, Rk, Vk = gram_schmidt(Ah, "CGS", mp.sqrt, first_norm=mpf(1))
Ql, Rl, Vl = gram_schmidt(Ah, "MGS", mp.sqrt, first_norm=mpf(1))
cause_c, cause_m = float(overlaps(Qk)[2]), float(worst(Ql))
assert abs(cause_c - sc[2]) < 1e-14
assert abs(cause_m / worst(Qm) - 1) < 1e-12

print(f"machine epsilon eps = {eps:.6e}")
print(f"delta = {d:.1e}, delta^2 = {d*d:.1e}, delta^2/eps = {d*d/eps:.4f}")
print(f"condition number of A = {kappa:.5e}")
print(f"computed norm of a1, minus 1 = {Rc[0][0]-1:.1e}")
print("q1 (both methods) =", show(Qc[0]))
print("q2 (both methods) =", show(Qc[1]))
print("CGS unnormalized v3 =", show(Vc[2]))
print("MGS unnormalized v3 =", show(Vm[2]))
print("CGS q3 =", show(Qc[2]))
print("MGS q3 =", show(Qm[2]))
print("60-digit run, q2 =", show(Qe[1]))
print("60-digit run, q3 =", show(Qe[2]))
print(f"60-digit run, first component of v2 = {float(Ve[1][0]):.5e}")
print(f"coefficient r23: CGS = {Rc[1][2]:.5e}, MGS = {Rm[1][2]:.5e}, "
      f"60-digit = {float(Re[1][2]):.5e}")
for name, s in (("CGS", sc), ("MGS", sm), ("CGS two sweeps", s2)):
    print(f"{name}: q1.q2 = {s[0]:.5e}, q1.q3 = {s[1]:.5e}, "
          f"q2.q3 = {s[2]:.5e}")
print(f"largest entry of |A-QR|: CGS = {res_c:.1e}, MGS = {res_m:.1e}")
print(f"CGS q3 against 60-digit q3: overlap = {cos_c:.6f}, "
      f"angle = {angle:.4f} degrees")
print(f"60 digits, only norm of a1 set to 1: CGS q2.q3 = {cause_c:.6f}, "
      f"MGS largest overlap = {cause_m:.5e}")

# Scaling with delta
for small in (1e-8, 1e-10, 1e-12):
    B = lauchli(small)
    over_c = overlaps(gram_schmidt(B, "CGS")[0])[2]
    over_m = worst(gram_schmidt(B, "MGS")[0])
    # the rounding-level q2.q3 may exceed delta only for far smaller delta
    assert abs(over_c - 0.5) < 4 * eps
    assert abs(over_m / small - 1 / math.sqrt(2)) < 1e-6
    print(f"delta = {small:.0e}: CGS q2.q3 = {over_c:.6f}, "
          f"MGS largest overlap/delta = {over_m/small:.6f}")

# Across the rounding threshold of the first norm
for ratio in (0.4, 0.9, 1.4, 1.6, 3.2):
    x = math.sqrt(ratio * eps)
    B = lauchli(x)
    Qa, Ra, Va = gram_schmidt(B, "CGS")
    Qb, Rb, Vb = gram_schmidt(B, "MGS")
    gamma = Va[1][0] / x**2
    over_c, over_m = overlaps(Qa)[2], overlaps(Qb)[0]
    assert (Ra[0][0] == 1.0) == (ratio < 1.5)
    predicted = (1 - gamma) / math.sqrt(4 - 2 * gamma + gamma**2)
    assert abs(over_c - predicted) < 1e-6
    assert abs(over_m / x - (gamma - 1) / math.sqrt(2)) < 1e-6
    print(f"delta^2/eps = {ratio:.1f}: (norm-1)/eps = "
          f"{(Ra[0][0]-1)/eps:.0f}, gamma = {gamma:.4f}, "
          f"CGS q2.q3 = {over_c:.5f}, MGS q1.q2/delta = {over_m/x:.5f}")

print("all tests passed")
```

It prints:

```
machine epsilon eps = 2.220446e-16
delta = 1.0e-08, delta^2 = 1.0e-16, delta^2/eps = 0.4504
condition number of A = 1.73205e+08
computed norm of a1, minus 1 = 0.0e+00
q1 (both methods) = (1, 1e-08, 0, 0)
q2 (both methods) = (0, -0.707107, 0.707107, 0)
CGS unnormalized v3 = (0, -1e-08, 0, 1e-08)
MGS unnormalized v3 = (0, -5e-09, -5e-09, 1e-08)
CGS q3 = (0, -0.707107, 0, 0.707107)
MGS q3 = (0, -0.408248, -0.408248, 0.816497)
60-digit run, q2 = (7.07107e-09, -0.707107, 0.707107, 0)
60-digit run, q3 = (4.08248e-09, -0.408248, -0.408248, 0.816497)
60-digit run, first component of v2 = 1.00000e-16
coefficient r23: CGS = 0.00000e+00, MGS = 7.07107e-09, 60-digit = 7.07107e-09
CGS: q1.q2 = -7.07107e-09, q1.q3 = -7.07107e-09, q2.q3 = 5.00000e-01
MGS: q1.q2 = -7.07107e-09, q1.q3 = -4.08248e-09, q2.q3 = 1.11022e-16
CGS two sweeps: q1.q2 = 8.27181e-25, q1.q3 = 1.65436e-24, q2.q3 = 0.00000e+00
largest entry of |A-QR|: CGS = 1.0e-25, MGS = 2.1e-25
CGS q3 against 60-digit q3: overlap = 0.866025, angle = 30.0000 degrees
60 digits, only norm of a1 set to 1: CGS q2.q3 = 0.500000, MGS largest overlap = 7.07107e-09
delta = 1e-08: CGS q2.q3 = 0.500000, MGS largest overlap/delta = 0.707107
delta = 1e-10: CGS q2.q3 = 0.500000, MGS largest overlap/delta = 0.707107
delta = 1e-12: CGS q2.q3 = 0.500000, MGS largest overlap/delta = 0.707107
delta^2/eps = 0.4: (norm-1)/eps = 0, gamma = 0.0000, CGS q2.q3 = 0.50000, MGS q1.q2/delta = -0.70711
delta^2/eps = 0.9: (norm-1)/eps = 0, gamma = 0.0000, CGS q2.q3 = 0.50000, MGS q1.q2/delta = -0.70711
delta^2/eps = 1.4: (norm-1)/eps = 0, gamma = 0.0000, CGS q2.q3 = 0.50000, MGS q1.q2/delta = -0.70711
delta^2/eps = 1.6: (norm-1)/eps = 1, gamma = 1.2500, CGS q2.q3 = -0.14286, MGS q1.q2/delta = 0.17678
delta^2/eps = 3.2: (norm-1)/eps = 1, gamma = 0.6250, CGS q2.q3 = 0.21160, MGS q1.q2/delta = -0.26517
all tests passed
```
